# Ethylene torsion with RHF, CASSCF(2,2) and spin-flip CIS

## The problem

Twist ethylene about its C–C axis and keep everything else rigid: C–C 1.34 Å, C–H 1.09 Å, H–C–C angle 121°. The torsion angle $\theta$ is 0° in the planar molecule. Use the 6-31G basis (26 functions) and compute the singlet energy with three methods:

- closed-shell RHF, keeping the $D_2$ symmetry of the twisted molecule;
- CASSCF(2,2), with two electrons in the orbitals $\pi$ and $\pi^*$;
- SF-CIS, which takes a high-spin triplet determinant and diagonalizes the Hamiltonian among all determinants made from it by moving one $\alpha$ electron into a $\beta$ spin orbital.

(a) What does symmetry require of the slope at 90°, and does RHF comply?
(b) What changes when two configurations are allowed?
(c) Set up SF-CIS and find its lowest singlet.
(d) Compare the curves and barriers.

Two-electron integrals are written $(pq|rs)$, with orbitals $p,q$ belonging to electron 1 and $r,s$ to electron 2. All orbitals are real.

## Hints

1. Compare the nuclear positions at $\theta$ and at $180^\circ-\theta$.
2. Find how $\pi$ and $\pi^*$ behave under the twofold rotation that exchanges the carbons. Can a doubly occupied orbital of definite parity turn gradually from one into the other?
3. For (b), diagonalize a $2\times2$ matrix. Its off-diagonal element is the repulsion of a charge distribution with itself.
4. For (c), ask which determinants arise when one electron of $\pi\!\uparrow\pi^*\!\uparrow$ is flipped within these two orbitals.
5. To tell a kink from a smooth maximum, compare the energy drops 2° and 4° away from 90°.

## Solution

### (a) Symmetry and the RHF curve

Put the C–C axis along $z$ and the two CH$_2$ planes at azimuths $+\theta/2$ and $-\theta/2$. Turning one CH$_2$ group by 180° exchanges its two hydrogens, so $\theta$ and $\theta+180^\circ$ describe the same nuclear frame. Reflection turns $\theta$ into $-\theta$ without changing the energy. Together,

$$E(\theta)=E(-\theta)=E(180^\circ-\theta).$$

If the state is described by one differentiable curve, differentiating at 90° gives $E'(90^\circ)=-E'(90^\circ)$, so the slope is zero.

Now look at the orbitals. The p orbital $p_1$ on carbon 1 is perpendicular to its CH$_2$ plane and points along azimuth $\theta/2+90^\circ$. On carbon 2, $p_2$ points along $-\theta/2+90^\circ$. Apart from normalization and contributions from other basis functions of the same symmetry (in-plane carbon p and hydrogen functions, absent in the planar molecule and about an eighth of the occupied RHF orbital at 90° by Mulliken or Löwdin population, which do not affect the parity argument below),

$$\pi\propto p_1+p_2,\qquad \pi^*\propto p_1-p_2 .$$

A half-turn about $x$ exchanges the carbons and changes each azimuth $\varphi$ into $-\varphi$. It sends $p_1$ to carbon 2 with azimuth $-\theta/2-90^\circ$, opposite to $p_2$. Thus $p_1\to-p_2$ and likewise $p_2\to-p_1$, so

$$\pi\to-\pi,\qquad \pi^*\to+\pi^* .$$

The parities differ. A doubly occupied mixture $\pi+\lambda\pi^*$ would have no definite parity, so symmetric RHF has two separate branches: A with $\pi$ doubly occupied, and B with $\pi^*$ doubly occupied.

The directions of $p_1$ and $p_2$ enclose the angle $\theta$, and their $\pi$-type overlap varies as $\cos\theta$. Beyond 90° it is negative, so $p_1-p_2$ becomes the bonding combination. The congruence of $\theta$ and $180^\circ-\theta$ therefore exchanges the branches:

$$E_B(\theta)=E_A(180^\circ-\theta).$$

They cross at 90°. With $s=dE_A/d\theta$ at 90°, the lower energy is, to first order,

$$E_{\rm RHF}(\theta)\approx E_A(90^\circ)-s\,|\theta-90^\circ| .$$

For $s>0$ this is a cusp. The slope is $+s$ on the left and $-s$ on the right, a jump of $-2s$.

The slope can be found at 90° itself. Since the RHF energy is stationary in the orbitals, the analytic nuclear gradient $\mathbf g_N=\partial E_A/\partial\mathbf R_N$ suffices. Increasing $\theta$ turns the two halves by $\pm d\theta/2$, so

$$s=\sum_N \mathbf g_N\cdot\frac{d\mathbf R_N}{d\theta},\qquad
\frac{d\mathbf R_N}{d\theta}=\pm\tfrac12(-y_N,\,x_N,\,0),$$

with the plus sign for the half at $z>0$. The result is $s=0.103$ eV per degree, and the jump is $-0.206$ eV per degree. A branch is followed through the crossing by starting each calculation from the density at the previous angle. At 92°, branch A has risen to 5.048 eV above the planar energy, while B lies at 4.636 eV.

### (b) Two configurations

A singlet of two electrons in two orbitals has a symmetric spatial function $\sum_{pq}C_{pq}\,p(1)q(2)$ with $C_{pq}=C_{qp}$. Diagonalizing this $2\times2$ matrix defines two orbitals in which

$$\Psi=c_1|\pi^2\rangle+c_2|\pi^{*2}\rangle .$$

Both determinants contain the same doubly occupied inner orbitals. They differ in two spin orbitals, one of each spin, so their coupling is a single integral; the exchange term vanishes because the spins differ:

$$\langle\pi^2|H|\pi^{*2}\rangle=(\pi\pi^*|\pi\pi^*)=K>0 .$$

$K$ is positive because it is the Coulomb self-repulsion of the distribution $\pi\pi^*$. Let $E_1,E_2$ be the determinant energies, $M=(E_1+E_2)/2$ and $\delta=(E_2-E_1)/2$. The eigenvalue condition is

$$(M-\delta-E)(M+\delta-E)-K^2=0 ,$$

that is, $(M-E)^2=\delta^2+K^2$. The lower root is

$$E=M-\sqrt{\delta^2+K^2}.$$

At 90° the congruence makes $E_1=E_2$, so $\delta=0$. With $K=0$ the root would be $M-|\delta|$, which has a kink where $\delta$ changes sign. With $K>0$ the square root is differentiable there. Provided the optimized orbitals also follow one smooth solution, the symmetry argument of (a) applies and the slope is zero.

The first row of the eigenvalue equation, $(E_1-E)c_1+Kc_2=0$, gives

$$\frac{c_2}{c_1}=-\frac{E_1-E}{K}=-\frac{\sqrt{\delta^2+K^2}-\delta}{K}.$$

In the planar molecule $\delta=7.986$ eV and $K=3.823$ eV. The square root is 8.854 eV and the ratio is $-0.868/3.823=-0.227$. The second configuration has weight $0.227^2/(1+0.227^2)=0.049$.

At 90° the ratio is $-1$ and each weight is one half. With $\pi=(p_1+p_2)/\sqrt2$ and $\pi^*=(p_1-p_2)/\sqrt2$, where $p_1,p_2$ now denote the orthonormal localized orbitals defined by these relations,

$$\frac{\pi(1)\pi(2)-\pi^*(1)\pi^*(2)}{\sqrt2}
=\frac{p_1(1)p_2(2)+p_2(1)p_1(2)}{\sqrt2}.$$

The terms with both electrons on one carbon cancel: this is a diradical. The single configuration is instead

$$\pi(1)\pi(2)=\tfrac12\left[p_1p_1+p_2p_2+p_1p_2+p_2p_1\right],$$

where the first factor in each product belongs to electron 1. Half its weight is ionic. This costs $K=2.97$ eV relative to the diradical in the CASSCF orbitals. With its own optimized orbitals, RHF still lies 2.51 eV above CASSCF.

### (c) Spin-flip CIS

The reference $\Phi$ is the restricted open-shell Hartree–Fock (ROHF) triplet with $M_S=1$. Seven orbitals are doubly occupied (set $D$), $\pi$ and $\pi^*$ each hold one $\alpha$ electron (set $O$), and the rest are empty (set $V$). The SF-CIS state is

$$\Psi=\sum_{ia}x_{ia}\,\Phi_i^a,\qquad \Phi_i^a=a^\dagger_{a\beta}a_{i\alpha}\Phi,$$

with $i$ in $D$ or $O$, and $a$ in $O$ or $V$. There are $9\times19=171$ determinants.

Let $E_0$ be the energy of $\Phi$, and let $F^\alpha,F^\beta$ be its Fock matrices. Each contains the one-electron term, the Coulomb repulsion from all electrons, and exchange with electrons of its own spin. The matrix elements follow case by case.

- **Same $i$, same $a$.** Removing $i\alpha$ changes the energy by $-F^\alpha_{ii}$. Adding $a\beta$ contributes $F^\beta_{aa}$, but this includes repulsion from the removed electron, so $(ii|aa)$ is subtracted.
- **Same $i$, $a\neq b$.** One $\beta$ orbital differs. The element is $F^\beta_{ab}-(ii|ab)$, again correcting for the missing electron.
- **$i\neq j$, same $a$.** The determinants have different $\alpha$ holes. Reordering the operators gives a minus sign, since $a_i^\dagger a_j^\dagger a_i a_j=-a_i^\dagger a_i a_j^\dagger a_j$. The added $\beta$ electron also repels, so the element is $-F^\alpha_{ij}-(ij|aa)$. The terms in $F^\alpha_{ij}$ from the $\alpha$ electrons $i$ and $j$ themselves cancel between Coulomb and exchange.
- **Both different.** The same minus sign gives $-(ij|ab)$, without exchange because the spins differ.

All four cases are contained in

$$H_{ia,jb}=E_0\delta_{ij}\delta_{ab}+F^\beta_{ab}\delta_{ij}-F^\alpha_{ij}\delta_{ab}-(ij|ab).$$

Four determinants come from flips within $O$. Moving $\pi^*\!\alpha$ to $\pi\beta$ gives $\pi^2$, and moving $\pi\alpha$ to $\pi^*\beta$ gives $\pi^{*2}$. The other two place one electron in each orbital with opposite spins. Both closed-shell configurations thus arise from one reference, which does not have to choose between them. At 90° the reference is unchanged by a rotation between the two singly occupied orbitals, so their degeneracy does no harm.

The roots include triplets with $M_S=0$, so the singlet must be identified. For $M_S=0$, $\langle S^2\rangle=\|S_+\Psi\|^2$ with $S_+=\sum_p a^\dagger_{p\alpha}a_{p\beta}$. Acting on $\Phi_i^a$, this operator can do two things:

1. It turns the added electron back to $\alpha$. This gives $\Phi$ if $a=i$, an $\alpha$ excitation $i\to a$ if $a\in V$, and zero if $a$ is an open orbital other than $i$ (whether $i$ lies in $O$ or in $D$), since it already holds an $\alpha$ electron.
2. If $i\in D$, it turns the remaining electron in $i$ to $\alpha$. This gives minus the $\beta$ excitation $i\to a$.

Amplitudes leading to $\Phi$ add before squaring; the other results are mutually orthogonal. Hence

$$\langle S^2\rangle=\Big(\sum_{o\in O}x_{oo}\Big)^2+\sum_{i,\;a\in V}x_{ia}^2+\sum_{i\in D,\;a}x_{ia}^2 .$$

The lowest root with a value below 1 is taken as the singlet. It has $\langle S^2\rangle=0.009$ at 0° and 0.020 at 90°. It is slightly spin-contaminated because the spin-flip determinants do not form a complete spin-adapted set. At 90° the two closed-shell configurations have weights 0.495 each, and flips involving $D$ or $V$ supply the remaining 0.01.

A triplet lies close by at 90°, but it has one electron in $\pi$ and one in $\pi^*$ and is odd under the half-turn about $x$. The singlet is even, so the two do not mix. The triplet therefore cannot distort the singlet curve. Provided the ROHF reference varies smoothly with $\theta$ and the singlet stays separated from the other even roots, its energy is differentiable and the symmetry argument of (a) gives zero slope at 90°; part (d) tests this numerically.

### (d) The curves

Energies are in eV, each relative to the same method's planar energy. For RHF the lower branch is listed.

| $\theta$ | RHF | CASSCF | SF-CIS |
|---:|---:|---:|---:|
| 0° | 0.000 | 0.000 | 0.000 |
| 15° | 0.139 | 0.126 | 0.133 |
| 30° | 0.555 | 0.500 | 0.517 |
| 45° | 1.243 | 1.104 | 1.115 |
| 60° | 2.196 | 1.895 | 1.861 |
| 75° | 3.402 | 2.734 | 2.593 |
| 86° | 4.435 | 3.138 | 2.914 |
| 88° | 4.636 | 3.165 | 2.934 |
| 90° | 4.840 | 3.174 | 2.941 |
| 92° | 4.636 | 3.165 | 2.934 |

Near the top, a linear drop doubles when the distance from 90° doubles, while a quadratic drop grows fourfold. The drops at 4° and 2° are:

- RHF: $0.4047/0.2042=1.98$, a cusp;
- CASSCF: $0.0365/0.0092\approx4.0$, a smooth maximum;
- SF-CIS: $0.0276/0.0069\approx4.0$, a smooth maximum.

The barriers are 4.84 eV (467 kJ/mol) for RHF, 3.17 eV (306 kJ/mol) for CASSCF and 2.94 eV (284 kJ/mol) for SF-CIS.

The total energies show where the differences arise. CASSCF lies below RHF by 0.03114 hartree (0.85 eV) at 0° and by 0.09235 hartree (2.51 eV) at 90°. The difference, 1.67 eV, is the excess of the RHF barrier. SF-CIS lies 0.01 eV above CASSCF at 0° but 0.22 eV below it at 90°, which accounts for its barrier being 0.23 eV lower.

These are model barriers. The geometry is not relaxed, the basis is small, and most of the dynamic correlation is missing from all three methods.

## Variation 1: can charge separation remove the RHF cusp?

**Question.** Drop the symmetry requirement at 90° and put both electrons into $p_1$. Does this give a lower RHF energy?

**Solution.** First keep the CASSCF orbitals fixed. Let $h$ be the energy of one electron in $p_1$ or $p_2$ in the field of the inner electrons, and define $J_{11}=(p_1p_1|p_1p_1)$, $J_{12}=(p_1p_1|p_2p_2)$ and $K_{12}=(p_1p_2|p_1p_2)$. Apart from a common constant,

$$E(p_1^2)=2h+J_{11},\qquad E_{\rm singlet}=2h+J_{12}+K_{12},$$

where the singlet is the diradical of part (b). Since $\pi\pi^*=(p_1^2-p_2^2)/2$ and the carbons are equivalent,

$$K=\tfrac14(J_{11}-2J_{12}+J_{11})=\tfrac12(J_{11}-J_{12}).$$

Therefore

$$E(p_1^2)-E_{\rm singlet}=J_{11}-J_{12}-K_{12}=2K-K_{12}.$$

The triplet in the same orbitals has energy $2h+J_{12}-K_{12}$, which is $2K_{12}$ below the singlet. Optimizing the triplet's orbitals can lower it further, and the gap from the CASSCF singlet to the ROHF triplet is then 0.069 eV. So $K_{12}\le0.035$ eV, and the charge-separated determinant starts about 5.9 eV above the CASSCF singlet.

A second-order RHF optimization from this start, with no symmetry imposed, converges to a polar solution with a dipole moment of 2.9 debye. Relaxation has lowered it greatly, but it remains 0.94 eV above symmetric RHF, or $2.51+0.94=3.45$ eV above CASSCF. By continuity it also stays above the symmetric branches close to 90°, so it does not remove the cusp. The polar solution is a saddle point, not a minimum: it is unstable to a real orbital rotation, and following that rotation leads back down to the symmetric RHF solution. One starting point does not rule out other broken-symmetry solutions. The comparison is also limited to real orbitals: at 90° the symmetric RHF solution is weakly unstable to a complex orbital rotation, so a complex closed-shell determinant lies slightly lower.

## Variation 2: which spin state is lower at 90°?

**Question.** CASSCF places the singlet 0.07 eV above the ROHF triplet. Does SF-CIS agree?

**Solution.** No. SF-CIS places its singlet 0.07 eV below its own $M_S=0$ triplet. The total energies show how the order changes:

- The SF-CIS singlet has $-77.92579$ hartree, and the ROHF triplet $-77.92017$ hartree. The singlet is lower by 0.00562 hartree, or 0.153 eV.
- The SF-CIS triplet is therefore $0.153-0.072=0.081$ eV below the ROHF triplet. It can be lower because the SF-CIS space contains the $M_S=0$ partner of the reference, $(\Phi_\pi^\pi+\Phi_{\pi^*}^{\pi^*})/\sqrt2$, together with further determinants.
- If the flips were restricted to $O$, the singlet could not lie below CASSCF, which optimizes the orbitals for that same two-orbital space. The full SF-CIS singlet is 0.22 eV below CASSCF, so flips involving $D$ or $V$ lower it by at least 0.22 eV.

These flips lower the singlet more than the triplet and reverse a small gap. Since both methods omit much of the correlation energy, neither sign settles the true order. The smoothness of the singlet curve does not depend on it.
